# Bands and Landau levels of zero-gap HgCdTe in the Kane model: a numerical check

```python
"""Zero-gap Kane model: cones, flat band and Landau levels.

Result under test, for spin-orbit splitting Delta -> infinity:
  B = 0 : E = +-sqrt(2/3) P |k| and E = 0, each twofold degenerate
  B || z: E = +-P sqrt((2/3) (kz^2 + (2n+1-s/2)/l^2)), l^2 = hbar/(e B),
          n = 0,1,2,..., s = +-1, together with a flat level at E = 0.
P is the Kane coupling (eV nm), k the wave vector (1/nm), l the magnetic
length (nm), Delta the spin-orbit splitting (eV). Electron charge is -e.
The Hamiltonian is built from s and p orbitals with spin; in a field it is
diagonalized on a real-space grid in the gauge A = (0, B x, 0).
"""
import numpy as np
from scipy import constants as sc

P = 0.8          # eV nm, round model parameter
DELTA = 1.0      # eV, round model parameter
SLOPE = np.sqrt(2 / 3) * P

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c] = 1
    eps[a, c, b] = -1
L = -1j * eps                                   # L[k][i, j], orbital momentum 1
LS = sum(np.kron(L[k], pauli[k]) for k in range(3))
ls_values, ls_vectors = np.linalg.eigh(LS)
W = ls_vectors[:, ls_values > 0]                # the four J = 3/2 states


def hamiltonian(k_ops, delta=None, gap=0.0):
    """Kane matrix in eV; delta=None keeps only the J = 3/2 valence states."""
    size = k_ops[0].shape[0]
    one = np.eye(size)
    coupling = sum(P * np.kron(np.kron(np.eye(3)[i:i + 1], np.eye(2)), k_ops[i])
                   for i in range(3))
    if delta is None:
        coupling = coupling @ np.kron(W, one)
        p_block = np.zeros((4 * size, 4 * size))
    else:
        p_block = np.kron(delta / 3 * (LS - np.eye(6)), one)
    return np.block([[gap * np.eye(2 * size), coupling],
                     [coupling.conj().T, p_block]])


def bulk(k_vector, **options):
    return hamiltonian([np.array([[component]]) for component in k_vector], **options)


# --- spin-orbit algebra: projector from eigenvectors against closed form
assert np.allclose(ls_values, [-2, -2, 1, 1, 1, 1])
projector = (W @ W.conj().T).reshape(3, 2, 3, 2)
for i in range(3):
    for j in range(3):
        closed = (2 * (i == j) * np.eye(2)
                  - 1j * sum(eps[i, j, k] * pauli[k] for k in range(3))) / 3
        assert np.allclose(projector[i, :, j, :], closed)

# --- zero field: cones, flat band, angular momentum along k, effect of a gap
rng = np.random.default_rng(1)
for trial in range(6):
    k_vec = rng.normal(size=3) * 0.05
    k_abs = np.linalg.norm(k_vec)
    unit = k_vec / k_abs
    energy, state = np.linalg.eigh(bulk(k_vec))
    ck = SLOPE * k_abs
    assert np.allclose(energy, [-ck, -ck, 0, 0, ck, ck], atol=1e-12)
    J_k = sum(unit[a] * (np.kron(L[a], np.eye(2)) + np.kron(np.eye(3), pauli[a]) / 2)
              for a in range(3))
    J_k = W.conj().T @ J_k @ W
    J_k2 = J_k @ J_k
    flat, cone = state[:, 2:4], state[:, [0, 1, 4, 5]]
    assert np.allclose(flat[:2], 0, atol=1e-10)
    assert np.allclose(J_k2 @ flat[2:], 9 / 4 * flat[2:], atol=1e-9)
    assert np.allclose(J_k2 @ cone[2:], 1 / 4 * cone[2:], atol=1e-9)
    gap = 0.02
    root = np.sqrt(gap**2 / 4 + ck**2)
    expected = np.sort([gap / 2 - root] * 2 + [0, 0] + [gap / 2 + root] * 2)
    assert np.allclose(np.linalg.eigvalsh(bulk(k_vec, gap=gap)), expected, atol=1e-12)

# --- zero field, finite Delta: both cones move up by P^2 k^2 / (6 Delta)
k_small = 0.01
e8 = np.linalg.eigvalsh(bulk([0, 0, k_small], delta=DELTA))
assert np.allclose(e8[4:6], 0, atol=1e-12)
assert np.isclose((e8[7] + e8[3]) / 2, P**2 * k_small**2 / (6 * DELTA), rtol=0.02)

# --- magnetic field on a grid fixed in nm, the same for every field
STEP = 4.0
x = np.arange(-50, 51) * STEP
M = len(x)
difference = np.subtract.outer(np.arange(M), np.arange(M))
sign = np.where(difference % 2 == 0, 1.0, -1.0)
derivative = np.where(difference == 0, 0.0, sign / (STEP * (difference + np.eye(M))))


def magnetic_length(B):
    return np.sqrt(sc.hbar / (sc.e * B)) * 1e9


def field_hamiltonian(B, kz=0.0, q=0.0, delta=None):
    kx = -1j * derivative
    ky = np.diag(q + x / magnetic_length(B)**2)
    return hamiltonian([kx, ky, kz * np.eye(M)], delta=delta)


def positive_levels(energies, count):
    return np.sort(energies[energies > 1e-6])[:count]


LABELS = [(n, s) for n in range(4) for s in (1, -1)]


def cone_levels(B, kz=0.0):
    l = magnetic_length(B)
    return np.array([P * np.sqrt(2 / 3 * (kz**2 + (2 * n + 1 - s / 2) / l**2))
                     for n, s in LABELS])


def finite_delta_levels(B, delta, kz=0.0):
    l = magnetic_length(B)
    result = []
    for n, s in LABELS:
        N = 2 * n + 1 + (kz * l)**2
        roots = np.roots([1, delta, -P**2 * N / l**2,
                          -P**2 * (2 * N - s) * delta / (3 * l**2)])
        result.append(max(roots.real))
    return np.array(result)


grid_levels = {}
for B, kz, q in [(1.0, 0.0, 0.0), (4.0, 0.0, 0.0), (2.0, 0.02, 0.01)]:
    energy, state = np.linalg.eigh(field_hamiltonian(B, kz, q))
    found = positive_levels(energy, 6)
    assert np.allclose(found, cone_levels(B, kz)[:6], rtol=1e-6)
    assert np.allclose(positive_levels(-energy, 6), found, rtol=1e-8)
    assert np.sum(np.abs(energy) < 1e-9) == 2 * M    # flat level only
    lowest = state[:, np.flatnonzero(energy > 1e-6)[0]]
    up_weight = np.sum(np.abs(lowest[:M])**2)
    down_weight = np.sum(np.abs(lowest[M:2 * M])**2)
    assert np.isclose(up_weight, 0.5, atol=1e-6) and down_weight < 1e-8
    if kz == 0:
        grid_levels[B] = found
exponent = np.log(grid_levels[4.0] / grid_levels[1.0]) / np.log(4)
assert np.allclose(exponent, 0.5, atol=1e-6)

# --- finite Delta in a field: cubic equation and first-order shift
full_levels = {}
for B, kz in [(1.0, 0.0), (4.0, 0.0), (4.0, 0.03)]:
    energy = np.linalg.eigvalsh(field_hamiltonian(B, kz, delta=DELTA))
    found = positive_levels(energy, 5)
    assert np.allclose(found, np.sort(finite_delta_levels(B, DELTA, kz))[:5], rtol=1e-6)
    if kz == 0:
        full_levels[B] = found
full_exponent = np.log(full_levels[4.0] / full_levels[1.0]) / np.log(4)
assert np.isclose(full_levels[4.0][1], cone_levels(4.0)[1], rtol=1e-6)

large_delta = 20.0
energy = np.linalg.eigvalsh(field_hamiltonian(4.0, delta=large_delta))
shift = np.array([P**2 * (2 * n + 1 + s) / (6 * magnetic_length(4.0)**2 * large_delta)
                  for n, s in LABELS[:4]])
ideal = cone_levels(4.0)[:4]
# next order is smaller by about E/Delta, below one percent here
assert np.allclose(positive_levels(energy, 4) - ideal, shift, rtol=0.02, atol=1e-9)
assert np.allclose(ideal - positive_levels(-energy, 4), shift, rtol=0.02, atol=1e-9)

# --- worked example
k_show = 0.1
ideal6 = np.linalg.eigvalsh(bulk([0, 0, k_show]))
full8 = np.linalg.eigvalsh(bulk([0, 0, k_show], delta=DELTA))
velocity = SLOPE * 1e-9 * sc.e / sc.hbar
free_k = sc.hbar**2 * (k_show * 1e9)**2 / (2 * sc.m_e) / sc.e * 1e3
print(f"Kane coupling P = {P:.3f} eV nm")
print(f"Kane coupling P in SI = {P * 1e-9 * sc.e:.4e} J m")
print(f"spin-orbit splitting Delta = {DELTA:.3f} eV")
print(f"cone slope sqrt(2/3) P = {SLOPE:.4f} eV nm")
print(f"cone velocity = {velocity:.4e} m/s")
print(f"wave vector of the zero-field example = {k_show:.2f} 1/nm")
print(f"upper cone, infinite Delta = {ideal6[5] * 1e3:.2f} meV")
print(f"lower cone, infinite Delta = {ideal6[0] * 1e3:.2f} meV")
print(f"upper cone, Delta = 1 eV: {full8[7] * 1e3:.2f} meV")
print(f"lower cone, Delta = 1 eV: {full8[3] * 1e3:.2f} meV")
print(f"first-order shift P^2 k^2/(6 Delta) = {P**2 * k_show**2 / 6 / DELTA * 1e3:.2f} meV")
print(f"omitted free-electron energy at this k = {free_k:.3f} meV")
for B in (1.0, 4.0):
    print(f"magnetic length at {B:.0f} T = {magnetic_length(B):.3f} nm")
    for m in range(4):
        n, s = LABELS[m]
        print(f"B={B:.0f} T, n={n}, s={s:+d}: infinite Delta {grid_levels[B][m] * 1e3:.2f} meV,"
              f" Delta=1 eV {full_levels[B][m] * 1e3:.2f} meV")
print(f"lowest level at 4 T, infinite Delta = {grid_levels[4.0][0] * sc.e:.4e} J")
for m in range(4):
    n, s = LABELS[m]
    print(f"field exponent 1 to 4 T, n={n}, s={s:+d}: infinite Delta {exponent[m]:.4f},"
          f" Delta=1 eV {full_exponent[m]:.4f}")
for m in range(4):
    n, s = LABELS[m]
    first = P**2 * (2 * n + 1 + s) / (6 * magnetic_length(4.0)**2 * DELTA)
    print(f"first-order shift at 4 T, Delta=1 eV, n={n}, s={s:+d}: {first * 1e3:.2f} meV")
mu_b = sc.physical_constants["Bohr magneton"][0]
print(f"omitted free-electron hbar e B/m0 at 4 T = {sc.hbar * 4 / sc.m_e * 1e3:.3f} meV")
print(f"omitted bare Zeeman energy mu_B B at 4 T = {mu_b * 4 / sc.e * 1e3:.3f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Kane coupling P = 0.800 eV nm
Kane coupling P in SI = 1.2817e-28 J m
spin-orbit splitting Delta = 1.000 eV
cone slope sqrt(2/3) P = 0.6532 eV nm
cone velocity = 9.9238e+05 m/s
wave vector of the zero-field example = 0.10 1/nm
upper cone, infinite Delta = 65.32 meV
lower cone, infinite Delta = -65.32 meV
upper cone, Delta = 1 eV: 66.33 meV
lower cone, Delta = 1 eV: -64.19 meV
first-order shift P^2 k^2/(6 Delta) = 1.07 meV
omitted free-electron energy at this k = 0.381 meV
magnetic length at 1 T = 25.656 nm
B=1 T, n=0, s=+1: infinite Delta 18.00 meV, Delta=1 eV 18.32 meV
B=1 T, n=0, s=-1: infinite Delta 31.18 meV, Delta=1 eV 31.18 meV
B=1 T, n=1, s=+1: infinite Delta 40.26 meV, Delta=1 eV 40.88 meV
B=1 T, n=1, s=-1: infinite Delta 47.63 meV, Delta=1 eV 47.94 meV
magnetic length at 4 T = 12.828 nm
B=4 T, n=0, s=+1: infinite Delta 36.01 meV, Delta=1 eV 37.28 meV
B=4 T, n=0, s=-1: infinite Delta 62.36 meV, Delta=1 eV 62.36 meV
B=4 T, n=1, s=+1: infinite Delta 80.51 meV, Delta=1 eV 82.94 meV
B=4 T, n=1, s=-1: infinite Delta 95.26 meV, Delta=1 eV 96.45 meV
lowest level at 4 T, infinite Delta = 5.7688e-21 J
field exponent 1 to 4 T, n=0, s=+1: infinite Delta 0.5000, Delta=1 eV 0.5123
field exponent 1 to 4 T, n=0, s=-1: infinite Delta 0.5000, Delta=1 eV 0.5000
field exponent 1 to 4 T, n=1, s=+1: infinite Delta 0.5000, Delta=1 eV 0.5103
field exponent 1 to 4 T, n=1, s=-1: infinite Delta 0.5000, Delta=1 eV 0.5043
first-order shift at 4 T, Delta=1 eV, n=0, s=+1: 1.30 meV
first-order shift at 4 T, Delta=1 eV, n=0, s=-1: 0.00 meV
first-order shift at 4 T, Delta=1 eV, n=1, s=+1: 2.59 meV
first-order shift at 4 T, Delta=1 eV, n=1, s=-1: 1.30 meV
omitted free-electron hbar e B/m0 at 4 T = 0.463 meV
omitted bare Zeeman energy mu_B B at 4 T = 0.232 meV
ALL CHECKS PASSED
```
